\section*{How fine a mesh resolves the thermal window in silicon and GaAs?}

\section*{Question}

In a non-degenerate semiconductor the electron mobility at 300 K is set mainly by states within a few $kT$ of the conduction-band edge. What fraction of the Brillouin zone do these states occupy in silicon and in GaAs, which uniform meshes put ten points across the occupied region, and is such a mesh fine enough for the phonon sums that determine the mobility?

\section*{Answer}

\subsection*{How many $kT$ matter}

Atomic units are used in the algebra ($\hbar=m_e=e=1$), with energies measured from the band edge. Numbers are given in eV and angstrom. The electrons are taken to be non-degenerate, in parabolic valleys with principal masses $m_i$,
\begin{equation}
E=\sum_i \frac{k_i^2}{2m_i},
\end{equation}
where $\mathbf k$ is measured from the valley minimum. In the relaxation-time approximation one valley contributes to the mobility along $x$ in proportion to
\begin{equation}
I=\int d^3k\; v_x^2\,\tau(E)\left(-\frac{\partial f}{\partial E}\right),\qquad v_x=\frac{k_x}{m_x}.
\end{equation}
For a non-degenerate gas $f\propto e^{-E/kT}$, so $-\partial f/\partial E=f/kT$. Let $\tau\propto E^r$ and substitute $k_i=\sqrt{2m_ikT}\,u_i$. Then $E=kT\,u^2$ and $v_x^2=(2kT/m_x)u_x^2$. The angular average of $u_x^2$ is $u^2/3$, and $d^3u$ becomes $4\pi u^2du$. With $x=u^2=E/kT$ and $du=dx/(2\sqrt x)$,
\begin{equation}
I\propto\int_0^\infty u^4\,u^{2r}e^{-u^2}du
=\frac12\int_0^\infty x^{3/2+r}e^{-x}dx .
\end{equation}
The masses have moved into the prefactor, so anisotropy does not alter the energy weight. Setting the derivative of its logarithm, $(3/2+r)/x-1$, to zero puts its maximum at $x=3/2+r$. The share of the mobility from energies below $x_ckT$ is
\begin{equation}
S(x_c)=\frac{\int_0^{x_c}x^{3/2+r}e^{-x}dx}{\int_0^\infty x^{3/2+r}e^{-x}dx}.
\end{equation}

If scattering is elastic and its matrix element constant, the rate follows the density of final states, which grows as $E^{1/2}$; hence $r=-1/2$. In that case integration by parts gives $S=1-(1+x_c)e^{-x_c}$, or 0.96 at $x_c=5$. Numerical evaluation of the integrals gives 0.92 for $r=0$ and 0.88 for $r=1/2$. A window
\begin{equation}
E_c=5kT=5\times0.02585\ \text{eV}=0.129\ \text{eV}
\end{equation}
therefore holds about nine tenths of the mobility or more in these three cases. The cutoff is a choice, and its effect is examined below.

\subsection*{The zone fraction}

The surface $E=E_c$ is an ellipsoid with semi-axes $k_i=\sqrt{2m_iE_c}$. Both crystals have an fcc lattice with cubic constant $a$. The primitive cell has volume $a^3/4$, so the zone volume is
\begin{equation}
V_{\rm BZ}=\frac{(2\pi)^3}{a^3/4}=4\left(\frac{2\pi}{a}\right)^3 .
\end{equation}
For $g$ equivalent valleys the fraction of the zone inside the window is
\begin{equation}
F=\frac{g}{V_{\rm BZ}}\frac{4\pi}{3}k_1k_2k_3
=\frac{g}{V_{\rm BZ}}\frac{4\pi}{3}(2E_c)^{3/2}\sqrt{m_1m_2m_3}.
\end{equation}

The inputs are rough empirical values, good to about two figures. Silicon has $a=5.4$ angstrom and six valleys, each with one mass of 0.92 and two of 0.19. GaAs has $a=5.7$ angstrom and one valley of mass 0.067; its higher valleys are left out. The semi-axes, converted from atomic units, are 0.1767 and 0.0803 angstrom$^{-1}$ in silicon and 0.0477 angstrom$^{-1}$ in GaAs. The zone volumes are 6.301 and 5.358 angstrom$^{-3}$. Thus
\begin{align}
F_{\rm Si}&=\frac{6\,(4\pi/3)(0.1767)(0.0803)^2}{6.301}\approx4.5\times10^{-3},\\
F_{\rm GaAs}&=\frac{(4\pi/3)(0.0477)^3}{5.358}\approx8.5\times10^{-5}.
\end{align}
This is one part in about 220 for silicon and one part in about 12\,000 for GaAs. The ratio, about 54, comes from a factor of 6 for the valleys, 10.5 for the masses and 0.85 for the zone volumes.

\subsection*{The mesh with ten points across}

An $N\times N\times N$ mesh divides each primitive reciprocal vector into $N$ steps. Each point owns a volume $V_{\rm BZ}/N^3$, so the mean spacing is $h=V_{\rm BZ}^{1/3}/N$. Let ``ten points across'' mean ten mean spacings along the narrowest diameter, $2k_{\min}=10h$. Then
\begin{equation}
N=\frac{10\,V_{\rm BZ}^{1/3}}{2k_{\min}},\qquad k_{\min}=\sqrt{2m_{\min}E_c}.
\end{equation}
The cube roots of the zone volumes are 1.847 and 1.750 angstrom$^{-1}$, which gives
\begin{equation}
N_{\rm Si}\approx\frac{18.47}{0.1606}\approx115,\qquad
N_{\rm GaAs}\approx\frac{17.50}{0.0954}\approx183 .
\end{equation}
Without intermediate rounding the values are 115.0 and 183.5, the first slightly above 115. Rounded up to whole numbers, the meshes are $116^3$ and $184^3$.

Although its occupied fraction is 54 times smaller, GaAs needs a linear mesh number just 1.6 times larger. The number of valleys does not enter $N$, and silicon's narrow direction is governed by its light transverse mass.

The number of mesh points in one pocket follows from $V_{\rm BZ}/N^3=h^3$ and $h=k_{\min}/5$:
\begin{equation}
\frac{N^3F}{g}=\frac{4\pi}{3}\frac{k_1k_2k_3}{h^3}
=\frac{\pi}{6}\,10^3\,\frac{k_1k_2k_3}{k_{\min}^3}.
\end{equation}
For a sphere this is 524. With the rounded-up meshes, the window contains about 530 of the 6.2 million points in GaAs and 7100 of the 1.6 million in silicon. Most of a uniform mesh therefore lies outside the window, and transport quantities need to be evaluated at a small subset of its points.

The spacing depends on direction. A primitive reciprocal vector has length $\sqrt3\,(2\pi/a)$, whereas $V_{\rm BZ}^{1/3}=4^{1/3}(2\pi/a)$, so a step along it is $\sqrt3/4^{1/3}=1.09$ times $h$. Along that line the GaAs pocket is 9.2 steps wide. The silicon pocket is 10.8 steps wide, because the line runs obliquely through the elongated ellipsoid. Along a cube axis the step is $2/4^{1/3}=1.26$ times $h$, so along the two cube axes perpendicular to a silicon valley the pocket is only 8.0 steps wide.

\subsection*{Scaling and the choice of window}

At fixed material parameters,
\begin{equation}
F\propto E_c^{3/2},\qquad N\propto E_c^{-1/2}.
\end{equation}
With $E_c=5kT$ the fraction falls as $T^{3/2}$ on cooling, while the whole mesh, $N^3$, grows as $T^{-3/2}$. Their product, the number of points in the window, stays fixed.

Changing the cutoff at 300 K gives the following values, with the share $S$ for $r=0$.
\begin{center}
\begin{tabular}{cccccc}
$E_c/kT$ & $S$ & $F_{\rm Si}$ & $N_{\rm Si}$ & $F_{\rm GaAs}$ & $N_{\rm GaAs}$\\
3 & 0.69 & $2.1\times10^{-3}$ & 148 & $3.9\times10^{-5}$ & 237\\
5 & 0.92 & $4.5\times10^{-3}$ & 115 & $8.5\times10^{-5}$ & 184\\
8 & 0.99 & $9.2\times10^{-3}$ & 91 & $1.7\times10^{-4}$ & 145
\end{tabular}
\end{center}
The wider window asks for a coarser mesh because the same ten spacings are stretched over a larger pocket. This does not make the coarser mesh more accurate: ``ten across'' has a meaning once the window has been named.

\subsection*{Where the parabolic valleys fail}

In GaAs the band flattens relative to a parabola. A simple description is $k^2/2m=E(1+\alpha E)$, with a rough $\alpha=0.6$ eV$^{-1}$. At the cutoff $\alpha E_c=0.078$, so the radius grows by $\sqrt{1.078}$. Hence $F$ is multiplied by $1.078^{3/2}$ and becomes $9.5\times10^{-5}$, while $N$ is divided by $\sqrt{1.078}$ and becomes 177. These corrections are 12\% and 4\%.

The silicon band flattens as well: in a local empirical-pseudopotential band structure with nearly the same masses and valley position, the region of the lowest conduction band below $5kT$ is about 13\% larger than the ellipsoid, and below $8kT$ nearly 30\% larger. A further question in silicon is the zone face. With the minimum at roughly 0.85 of the way from $\Gamma$ to X, the distance to X is 0.1745 angstrom$^{-1}$, and the long semi-axis is 1.012 times as large. With these inputs the ellipsoid just reaches through the face. The ratio is uncertain by several per cent, since a valley position of 0.84 would give 0.95, so all that is established is that the tip lies close to the face. Scaled to a unit sphere, the protruding cap has height $\delta=1-1/1.012=0.012$ and holds a fraction $\delta^2(3-\delta)/4\approx10^{-4}$ of the pocket. Its assignment hardly matters to the count. The parabolic form itself is less secure near the face, and at $8kT$ the semi-axis exceeds the distance to X by 28\%, so the silicon entries in the last row are rougher than the others.

The whole estimate also presupposes a non-degenerate gas. At high doping $-\partial f/\partial E$ is centred near the Fermi level, and the window must be moved there.

\subsection*{The phonons that connect the window}

A phonon of wavevector $\mathbf q=\mathbf k'-\mathbf k$ joins two electron states. Let both lie in the same pocket $P$, with wavevectors measured from its centre. Since $P$ is symmetric, $-\mathbf k$ is also in $P$; since it is convex, the midpoint $(\mathbf k'-\mathbf k)/2$ is in $P$. Thus $\mathbf q$ lies in the doubled pocket $2P$. Conversely, any $\mathbf q=2\mathbf p$ with $\mathbf p$ in $P$ is the difference between $\mathbf p$ and $-\mathbf p$. The phonon region therefore has eight times the volume of the pocket. In GaAs it fills
\begin{equation}
8F_{\rm GaAs}\approx6.8\times10^{-4}
\end{equation}
of the zone. Silicon has such regions for scattering within a valley, and further regions centred on the separations between valleys.

The doubled pocket is twenty spacings wide on the electron mesh, which might suggest halving the phonon mesh. But for a given $\mathbf k$, the final states $\mathbf k+\mathbf q$ would then be spaced by $2h$, with five across the electron pocket. Keeping ten final states across requires the same spacing for $\mathbf q$ as for $\mathbf k$.

Absorption of a phonon of energy $\omega$ can carry an electron from the window up to $E_c+\omega$. The region of final states is then larger than the initial pocket by a factor $(1+\omega/E_c)^{3/2}$ in volume.

\subsection*{Is ten enough?}

It depends on which sum is meant. For the thermal sum $I$, a spherical valley was summed, with states up to $30kT$ included, on the mesh with ten spacings across, for six random displacements of the mesh. The root-mean-square error relative to the integral is below $10^{-10}$\% for $r=0$ and 0.09\% for $r=-1/2$. The first integrand is a polynomial times a Gaussian, whose Fourier transform falls off as a Gaussian. The second contains $k_x^2/|\mathbf k|$, which is not smooth at the origin and leaves a power-law tail. These small errors hold for a power-law $\tau$. A relaxation time that drops at an optical-phonon emission threshold is less benign: for polar optical scattering with a 0.036 eV phonon the error is about 1.5\% on displaced meshes and about 6\% on a mesh centred on the valley.

A scattering rate contains an energy delta function as well. Between two points one mean spacing apart, at $k\pm h/2$ along the narrow axis, the energy changes by
\begin{equation}
\Delta E=\frac{(k+h/2)^2-(k-h/2)^2}{2m}=\frac{kh}{m}.
\end{equation}
Inserting $k=\sqrt{2mE}$ and $h=2\sqrt{2mE_c}/10$ gives
\begin{equation}
\Delta E=\frac{4}{10}\sqrt{EE_c}.
\end{equation}
At $E=kT$ this is $0.4\sqrt5\,kT=0.89\,kT=0.023$ eV. Points one spacing apart along the radius thus differ by nearly a full thermal energy, although ten spacings span the pocket. Oblique steps of the same length and with the same midpoint change the energy less.

To see the consequence, replace the delta function by a Gaussian of standard deviation $\eta=0.005$ eV and sum it over the mesh. This gives the broadened density of final states, to which the rate is proportional when the matrix element is constant. Over the same six displacements and eleven energies from $0.5kT$ to $3kT$, the root-mean-square error relative to the equally broadened integral is 5\% with ten spacings across (3 to 8\% for other sets of six displacements) and 0.02\% with thirty. The error of the mobility need not equal this figure, since the mobility averages over many states, and the bias caused by the broadening itself is not included. The figures also apply to randomly displaced meshes. On a mesh centred on the valley minimum, symmetry gives many points exactly the same energy, and the errors are much larger. This is the usual case in GaAs, whose valley lies at $\Gamma$. With ten spacings across, the root-mean-square error is then about 23\% at the same eleven energies and about 30\% at the energies of the mesh points; with thirty it is 0.1 to 0.15\%. The constant matrix element is also a model: polar optical scattering in GaAs carries a factor $1/q^2$, and with it the error on a centred mesh is about 17\% with ten across and 0.15\% with thirty.

The rapid improvement can be estimated. Across an energy surface the Gaussian has width $\eta/v$ in $k$, where $v=\Delta E/h$. The leading mesh error samples its Fourier transform near wavenumber $2\pi/h$, which gives a damping factor
\begin{equation}
\exp\left[-\frac12\left(\frac{2\pi}{h}\frac{\eta}{v}\right)^2\right]
=\exp\left[-2\pi^2\left(\frac{\eta}{\Delta E}\right)^2\right].
\end{equation}
At $E=kT$ this is about 0.4 for ten spacings and $2\times10^{-4}$ for thirty. The estimate takes the energy as linear in $k$ across the Gaussian; the neglected curvature raises the very small values for thirty spacings at $E=kT$ several-fold. The result is sensitive to the wavenumber. The vectors dual to the mesh are $N$ times the direct lattice vectors, and the shortest has length $q=Na/\sqrt2=(4^{1/3}/\sqrt2)(2\pi/h)=1.12\,(2\pi/h)$. This multiplies the exponent by 1.26 and gives 0.3 and $3\times10^{-5}$. The damping factor is also not the error itself. Averaging a plane wave of wavenumber $q$ over a spherical shell of radius $k$ gives a further factor $\sin(qk)/(qk)$, and at $E=kT$ with ten spacings $k=\sqrt5\,h$, so $qk\approx16$. The exponent varies as $1/E$, so at $3kT$ with thirty spacings the damping factor is about 0.03 rather than $3\times10^{-5}$. These factors therefore indicate the trend and not the averaged error.

Ten points across, with $N$ near 115 in silicon and 184 in GaAs, thus resolve the thermal weight for a power-law relaxation time, but only to several per cent when $\tau$ has an optical-phonon threshold. For individual rates broadened by 0.005 eV, thirty across is the safer of the two meshes compared, and it means $N$ near 345 and 550. This is not a requirement for the mobility itself, in which errors of individual rates can partly cancel. For the spherical valley with elastic scattering and a constant matrix element, the mobility formed from the mesh rates with ten across is within half a per cent on displaced meshes but about 9\% too low on a centred mesh, and within 0.02\% on a centred mesh with thirty. For a real material its convergence has to be tested separately.

Numbers in the example were calculated in double precision.
